# Enthalpy threshold for amorphizing damaged silicon, with its first corrections: verification in Python

```python
# Result under test: a silicon crystal holding c Frenkel pairs per atom has the
# enthalpy of amorphous silicon at c0 = H/E, when pairs do not interact.
# E: energy per separated pair (eV); H: amorphous-crystal enthalpy (eV/atom).
# Corrections tested: binding of close pairs, entropy, pocket interface,
# and recombination between overlapping cascades. Inputs are rough values.
import math
import random
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import gammaln
from scipy.stats import norm

E, H = 7.0, 0.12
dE, dH = 1.0, 0.02            # assumed input uncertainties, eV
B = 4.0                       # binding per vacancy-interstitial contact, eV
a = 5.43                      # lattice constant, angstrom
temperature = 300.0           # K
S_am = 0.2                    # amorphous excess entropy, k_B per atom
gamma = 0.02                  # interface energy, eV/angstrom^2
R_nm = 2.0                    # pocket radius, nm
Q, Ed = 50000.0, 15.0         # damage energy per ion, displacement energy, eV
survival = 0.1                # fraction of pairs surviving their own cascade
depth, straggle = 120.0, 50.0  # damage profile, nm

kT = constants.k * temperature / constants.e
n = 8 / a**3                  # atoms per cubic angstrom
c0 = H / E


def build_lattice(cells):
    """Diamond atoms and tetrahedral sites; lengths in units of a/4."""
    basis = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    basis = np.vstack([basis, basis + 1])
    grid = np.indices((cells,) * 3).reshape(3, -1).T * 4
    atoms = (grid[:, None, :] + basis[None, :, :]).reshape(-1, 3).astype(float)
    box = 4.0 * cells
    holes = (atoms + 2.0) % box
    atom_tree = cKDTree(atoms, boxsize=box)
    hole_tree = cKDTree(holes, boxsize=box)
    dist, atoms_near_hole = atom_tree.query(holes, k=11)
    dist2, holes_near_atom = hole_tree.query(atoms, k=11)
    for d in (dist, dist2):   # count sites within a/2 from the geometry
        assert np.all(np.sum(d < 2.01, axis=1) == 10)
    first_shell = int(np.sum(dist[0] < 1.8))
    return (atom_tree, atoms_near_hole[:, :10], holes_near_atom[:, :10],
            first_shell)


def bound_crossing(near, rng, runs):
    """Add random pairs; find where summed energy reaches amorphous energy."""
    size = len(near)
    found = []
    for _ in range(runs):
        vacancy_rank = rng.permutation(size)
        interstitial_rank = rng.permutation(size)
        birth = np.maximum(interstitial_rank[:, None], vacancy_rank[near])
        contacts = np.cumsum(np.bincount(birth.ravel(), minlength=size))
        energy = np.arange(1, size + 1) * E - B * contacts
        found.append((np.argmax(energy >= size * H) + 1) / size)
    return float(np.mean(found))


def overlap_factor(atoms_near_hole, holes_near_atom, rng, runs):
    """Supplied pairs divided by stored pairs when concentration reaches c0."""
    near_hole = atoms_near_hole.tolist()
    near_atom = holes_near_atom.tolist()
    size = len(near_hole)
    target = round(c0 * size)
    factors = []
    for _ in range(runs):
        vacant, filled = bytearray(size), bytearray(size)
        stored = supplied = 0
        while stored < target:
            supplied += 1
            stored += 1
            for own, other, near in ((vacant, filled, near_atom),
                                     (filled, vacant, near_hole)):
                site = rng.randrange(size)
                while own[site]:
                    site = rng.randrange(size)
                partners = [j for j in near[site] if other[j]]
                if partners:
                    other[rng.choice(partners)] = 0
                    stored -= 1
                else:
                    own[site] = 1
        assert sum(vacant) == sum(filled) == stored
        factors.append(supplied / stored)
    return float(np.mean(factors))


tree, near_hole, near_atom, first_shell = build_lattice(16)
_, near_hole_small, near_atom_small, _ = build_lattice(12)
z = near_hole.shape[1]
rng = np.random.default_rng(11)
pyrng = random.Random(12)

# Binding: mean-field root against explicit lattice energies.
c_bound = (E - math.sqrt(E**2 - 4 * z * B * H)) / (2 * z * B)
c_bound_lattice = bound_crossing(near_hole, rng, 40)
c_bound_small = bound_crossing(near_hole_small, rng, 80)
# 1.5 percent covers sampling noise and first-passage bias.
assert abs(c_bound_lattice / c_bound - 1) < 0.015
assert abs(c_bound_small / c_bound_lattice - 1) < 0.015
c_all_bound = H / (E - B)

# Entropy: linear shift against a root using exact configuration counts.
def counted_entropy(c, size=1.0e6):
    k = c * size
    return 2 * (gammaln(size + 1) - gammaln(k + 1)
                - gammaln(size - k + 1)) / size


s0 = -2 * (c0 * math.log(c0) + (1 - c0) * math.log(1 - c0))
slope = E - 2 * kT * math.log((1 - c0) / c0)
shifts = []
for excess in (0.0, S_am):
    predicted = kT * (s0 - excess) / slope
    root = brentq(lambda c: c * E - kT * counted_entropy(c)
                  - H + kT * excess, 0.005, 0.05, xtol=1e-14)
    # Absolute bound is one percent of the larger, uncancelled shift.
    assert abs(root - c0 - predicted) < 0.01 * kT * s0 / slope
    shifts.append(predicted)
c_entropy = c0 + shifts[1]

# Interface: continuum sphere against atoms counted inside real spheres.
R = 10 * R_nm
c_pocket = (H + 3 * gamma / (n * R)) / E
centres = rng.random((300, 3)) * 64
inside = tree.query_ball_point(centres, 4 * R / a, return_length=True)
c_counted = float(np.mean((H + gamma * 4 * math.pi * R**2 / inside) / E))
assert abs(c_counted / c_pocket - 1) < 0.01

# Dose: closed formula against the integrated areal number of pairs.
pairs_per_ion = 0.8 * Q / (2 * Ed)
n_cm3 = n * 1e24
dose = (c0 * n_cm3 * math.sqrt(2 * math.pi) * straggle * 1e-7
        / (pairs_per_ion * survival))
area_nm = quad(lambda x: math.exp(-0.5 * ((x - depth) / straggle)**2),
               depth - 10 * straggle, depth + 10 * straggle,
               points=[depth])[0]
stored_per_area = c0 * n_cm3 * area_nm * 1e-7
assert abs(stored_per_area / (dose * pairs_per_ion * survival) - 1) < 1e-7
inside_area = quad(lambda x: math.exp(-0.5 * ((x - depth) / straggle)**2),
                   0, depth + 10 * straggle, points=[depth])[0]
surface_loss = norm.cdf(-depth / straggle)
assert abs(1 - inside_area / area_nm - surface_loss) < 1e-7

# Overlap: dilute rate law against explicit creation and recombination.
factor = -math.log(1 - 2 * z * c0) / (2 * z * c0)
factor_lattice = overlap_factor(near_hole, near_atom, pyrng, 30)
factor_small = overlap_factor(near_hole_small, near_atom_small, pyrng, 60)
# The dilute law omits shared capture shells, an effect of about 1 percent here.
assert abs(factor_lattice / factor - 1) < 0.035
assert abs(factor_small / factor_lattice - 1) < 0.02

print(f"Frenkel pair energy E: {E:.1f} eV")
print(f"amorphous enthalpy H: {H:.2f} eV/atom")
print(f"energy-crossing c0: {100*c0:.3f} percent pairs per atom")
print(f"single defects at c0: {200*c0:.3f} percent per atom")
print(f"lattice constant: {a:.2f} angstrom")
print(f"atomic density: {n:.5f} per angstrom^3")
print(f"pair concentration at c0: {c0*n_cm3:.3e} cm^-3")
print(f"assumed spread of E: +/- {dE:.1f} eV")
print(f"assumed spread of H: +/- {dH:.2f} eV/atom")
print(f"lowest c0 from spreads: {100*(H-dH)/(E+dE):.2f} percent")
print(f"highest c0 from spreads: {100*(H+dH)/(E-dE):.2f} percent")
print(f"first-shell sites: {first_shell}")
print(f"sites within a/2: {z}")
print(f"contact binding B: {B:.1f} eV")
print(f"crossing with random contacts: {100*c_bound:.3f} percent")
print(f"same, explicit lattice: {100*c_bound_lattice:.3f} percent")
print(f"same, 12-cell minus 16-cell: "
      f"{100*(c_bound_small-c_bound_lattice):.4f} percentage points")
print(f"crossing if all pairs bound, one contact each: {100*c_all_bound:.2f} percent")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {kT:.5f} eV")
print(f"defect mixing entropy at c0: {s0:.4f} k_B/atom")
print(f"defect entropy term: {kT*s0:.5f} eV/atom")
print(f"amorphous excess entropy: {S_am:.2f} k_B/atom")
print(f"amorphous entropy term: {kT*S_am:.5f} eV/atom")
print(f"shift, defect entropy only: {100*shifts[0]:.4f} percentage points")
print(f"shift, both entropies: {100*shifts[1]:.4f} percentage points")
print(f"crossing with both entropies: {100*c_entropy:.3f} percent")
print(f"interface energy: {gamma:.3f} eV/angstrom^2")
print(f"pocket radius: {R_nm:.1f} nm")
print(f"mean atoms in pocket: {np.mean(inside):.0f}")
print(f"interface cost: {3*gamma/(n*R):.4f} eV/atom")
print(f"pocket crossing: {100*c_pocket:.3f} percent")
print(f"same, counted atoms: {100*c_counted:.3f} percent")
print(f"damage energy per ion: {Q:.0f} eV")
print(f"displacement energy: {Ed:.1f} eV")
print(f"pairs made per ion: {pairs_per_ion:.1f}")
print(f"survival fraction: {survival:.2f}")
print(f"surviving pairs per ion: {pairs_per_ion*survival:.1f}")
print(f"damage peak depth: {depth:.0f} nm")
print(f"damage straggle: {straggle:.0f} nm")
print(f"dose to c0, no overlap: {dose:.3e} cm^-2")
print(f"overlap dose factor, dilute law: {factor:.4f}")
print(f"overlap dose factor, lattice: {factor_lattice:.4f}")
print(f"factor, 12-cell minus 16-cell: {factor_small-factor_lattice:.4f}")
print(f"dose to c0 with overlap law: {dose*factor:.3e} cm^-2")
print(f"profile area beyond surface: {100*surface_loss:.2f} percent")
print("all good")
```

Running it gives:

```
Frenkel pair energy E: 7.0 eV
amorphous enthalpy H: 0.12 eV/atom
energy-crossing c0: 1.714 percent pairs per atom
single defects at c0: 3.429 percent per atom
lattice constant: 5.43 angstrom
atomic density: 0.04997 per angstrom^3
pair concentration at c0: 8.566e+20 cm^-3
assumed spread of E: +/- 1.0 eV
assumed spread of H: +/- 0.02 eV/atom
lowest c0 from spreads: 1.25 percent
highest c0 from spreads: 2.33 percent
first-shell sites: 4
sites within a/2: 10
contact binding B: 4.0 eV
crossing with random contacts: 1.926 percent
same, explicit lattice: 1.930 percent
same, 12-cell minus 16-cell: -0.0042 percentage points
crossing if all pairs bound, one contact each: 4.00 percent
temperature: 300 K
thermal energy: 0.02585 eV
defect mixing entropy at c0: 0.1734 k_B/atom
defect entropy term: 0.00448 eV/atom
amorphous excess entropy: 0.20 k_B/atom
amorphous entropy term: 0.00517 eV/atom
shift, defect entropy only: 0.0660 percentage points
shift, both entropies: -0.0101 percentage points
crossing with both entropies: 1.704 percent
interface energy: 0.020 eV/angstrom^2
pocket radius: 2.0 nm
mean atoms in pocket: 1675
interface cost: 0.0600 eV/atom
pocket crossing: 2.572 percent
same, counted atoms: 2.572 percent
damage energy per ion: 50000 eV
displacement energy: 15.0 eV
pairs made per ion: 1333.3
survival fraction: 0.10
surviving pairs per ion: 133.3
damage peak depth: 120 nm
damage straggle: 50 nm
dose to c0, no overlap: 8.052e+13 cm^-2
overlap dose factor, dilute law: 1.2246
overlap dose factor, lattice: 1.2185
factor, 12-cell minus 16-cell: 0.0014
dose to c0 with overlap law: 9.860e+13 cm^-2
profile area beyond surface: 0.82 percent
all good
```
